# Conduction-Edge Error from a Shifted k Mesh in In2O3: a numerical check

```python
"""Conduction-edge error of a k mesh that misses Gamma, for cubic In2O3.

Result under test: for a cubic cell of edge a and a parabolic band of mass m
with its minimum at Gamma, an N x N x N mesh shifted by half a step along all
axes puts the lowest sampled energy above the true edge by
    offset = 3 pi^2 hbar^2 / (2 m N^2 a^2).
Symbols: a cell edge (angstrom), m mass in free-electron masses,
C0 = hbar^2/(2 m0) in eV angstrom^2, k0 distance of nearest mesh point.
Two non-parabolic models with the same mass at Gamma size the corrections.
"""
import itertools
import numpy as np
from scipy import constants as const

C0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e20
a = 10.12
m = 0.2
C = C0 / m
gap = 2.9                 # rough fundamental gap, eV
hole_mass = 2.0           # rough heavy valence mass
expansion = 7e-6          # rough linear expansion, 1/K
heating = 300.0           # temperature rise, K


def offset_formula(N, edge=a, mass=m):
    return 3 * np.pi**2 * C0 / (mass * N**2 * edge**2)


def mesh_points(N, shift):
    n = np.array(list(itertools.product(range(N), repeat=3)), float)
    return (n + np.array(shift)) / N


def sampled_edge(fractions, reciprocal):
    """Lowest parabolic energy over mesh points and reciprocal vectors."""
    G = np.array(list(itertools.product(range(-3, 4), repeat=3)), float)
    k = (fractions[:, None, :] + G[None, :, :]) @ reciprocal
    return C * np.min(np.sum(k**2, axis=2))


# Explicit meshes, with folding
cubic = 2 * np.pi / a * np.eye(3)
half = (0.5, 0.5, 0.5)
for N in range(1, 9):
    assert np.isclose(sampled_edge(mesh_points(N, half), cubic),
                      offset_formula(N), rtol=1e-10)
assert sampled_edge(mesh_points(2, (0, 0, 0)), cubic) < 1e-12
offset = offset_formula(2)
k0 = np.sqrt(3) * np.pi / (2 * a)
one_axis = sampled_edge(mesh_points(2, (0.5, 0, 0)), cubic)
assert np.isclose(one_axis, offset / 3)

# Primitive cell of the body-centred lattice: rows are lattice vectors.
# The offset depends on which primitive vectors carry the half-step shift.
primitive = a / 2 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
reciprocal_bcc = 2 * np.pi * np.linalg.inv(primitive).T
bcc_offset = sampled_edge(mesh_points(2, half), reciprocal_bcc)
assert np.isclose(bcc_offset, 4 * offset / 3)

# Real-space kinetic operator with a quarter-turn phase across the cell
points = 300
h = a / points
K = np.zeros((points, points), complex)
for i in range(points):
    K[i, i] = 2 * C / h**2
    phase = np.exp(1j * np.pi / 2) if i == points - 1 else 1.0
    j = (i + 1) % points
    K[i, j] -= C / h**2 * phase
    K[j, i] -= C / h**2 * np.conj(phase)
real_space = 3 * np.linalg.eigvalsh(K)[0]
assert np.isclose(real_space, offset, rtol=1e-4)  # grid error is O(h^2)

# One s orbital on each of 32 cation sites, ideal face-centred sublattice
t = C / (a / 2)**2
sites = [s for s in itertools.product(range(4), repeat=3) if sum(s) % 2 == 0]
index = {s: i for i, s in enumerate(sites)}
bonds = [d for d in itertools.product((-1, 0, 1), repeat=3)
         if sum(x * x for x in d) == 2]
assert len(sites) == 32 and len(bonds) == 12


def s_band_bottom(k):
    H = np.zeros((32, 32), complex)
    for s, i in index.items():
        for d in bonds:
            j = index[tuple((s[q] + d[q]) % 4 for q in range(3))]
            H[i, j] -= t * np.exp(1j * np.dot(k, d) * a / 4)
    return np.linalg.eigvalsh(H)[0]


bottom = s_band_bottom(np.zeros(3))
q = 0.01
s_mass = C0 * q**2 / (s_band_bottom(np.array([q, 0, 0])) - bottom)
assert np.isclose(s_mass, m, rtol=1e-3)  # quartic term at finite q
s_levels = np.array([s_band_bottom(f @ cubic) - bottom
                     for f in mesh_points(2, half)])
s_offset = s_levels.min()
assert np.ptp(s_levels) < 1e-9
assert np.isclose(s_offset, 12 * t * np.sin(np.pi / 8)**2)

# Four-band k.p model: one s state coupled to three p states
P = np.sqrt(gap * C0 * (1 / m - 1))


def kp_conduction(k):
    H = np.eye(4, dtype=complex) * C0 * np.dot(k, k)
    H[0, 0] += gap
    H[0, 1:] = 1j * P * k
    H[1:, 0] = -1j * P * k
    return np.linalg.eigvalsh(H)[-1] - gap


kp_mass = C0 * q**2 / kp_conduction(np.array([q, 0, 0]))
assert np.isclose(kp_mass, m, rtol=1e-3)  # quartic term at finite q
kp_offset = kp_conduction(np.ones(3) * np.pi / (2 * a))
T0 = C0 * k0**2
kp_formula = T0 - gap / 2 + np.sqrt(gap**2 / 4 + P**2 * k0**2)
assert np.isclose(kp_offset, kp_formula)
assert kp_offset < s_offset < offset

# Density whose Fermi energy equals the offset, checked by counting states
density = k0**3 / (3 * np.pi**2)
M = 61
r = np.arange(-30, 31)
n2 = r[:, None, None]**2 + r[None, :, None]**2 + r[None, None, :]**2
inside = np.count_nonzero(n2 * (2 * np.pi / (M * a))**2 < k0**2)
counted = 2 * inside / (M * a)**3
assert np.isclose(counted, density, rtol=5e-3)  # surface roughness of count

# Smallest mesh with error below the target
target = 0.1
N_needed = next(N for N in range(1, 50)
                if sampled_edge(mesh_points(N, half), cubic) < target)
assert N_needed == int(np.ceil(np.sqrt(offset_formula(1) / target)))

# Remaining effects
valence_drop = C0 * k0**2 / hole_mass
thermal = offset_formula(2, edge=a * (1 + expansion * heating)) - offset
assert abs(offset - 1.4) < 0.05
assert offset - kp_offset > max(offset - s_offset, valence_drop, abs(thermal))

print(f"cell edge a = {a:.2f} angstrom")
print(f"electron mass m = {m:.2f} m0")
print(f"hbar^2/(2 m0) = {C0:.4f} eV angstrom^2")
print(f"hbar^2/(2 m) = {C:.3f} eV angstrom^2")
print(f"component pi/(2a) = {np.pi / (2 * a):.5f} 1/angstrom")
print(f"nearest mesh distance k0 = {k0:.5f} 1/angstrom")
print(f"parabolic offset, 2x2x2 fully shifted = {offset:.3f} eV")
print(f"same from real-space diagonalization = {real_space:.3f} eV")
for N in (3, 4, 6, 8):
    print(f"parabolic offset, N = {N}: {offset_formula(N):.3f} eV")
print(f"target error = {target:.2f} eV")
print(f"smallest fully shifted N below target, cubic cell = {N_needed}")
print(f"offset, 2x2x2 shifted on one axis = {one_axis:.3f} eV")
print(f"offset, symmetric primitive axes, 2x2x2 shifted = {bcc_offset:.3f} eV")
print(f"s-band hopping t = {t:.4f} eV")
print(f"s-band mass at Gamma = {s_mass:.4f} m0")
print(f"s-band offset = {s_offset:.3f} eV")
print(f"s-band correction = {s_offset - offset:.3f} eV")
print(f"rough gap used in k.p = {gap:.1f} eV")
print(f"k.p coupling P = {P:.3f} eV angstrom")
print(f"free-electron term T0 = {T0:.4f} eV")
print(f"k.p mass at Gamma = {kp_mass:.4f} m0")
print(f"k.p offset = {kp_offset:.3f} eV")
print(f"k.p correction = {kp_offset - offset:.3f} eV")
print(f"k.p correction, relative = {100 * (kp_offset / offset - 1):.1f} %")
print(f"rough hole mass = {hole_mass:.1f} m0")
print(f"valence-edge drop = {valence_drop:.3f} eV")
print(f"parabolic gap error = {offset + valence_drop:.3f} eV")
for mass in (0.9 * m, 1.1 * m):
    print(f"offset for mass {mass:.2f} m0 = "
          f"{offset_formula(2, mass=mass):.3f} eV")
print(f"rough linear expansion = {expansion:.1e} 1/K")
print(f"temperature rise = {heating:.0f} K")
print(f"offset change by expansion = {thermal:.4f} eV")
print(f"density with Fermi energy = offset: {density * 1e24:.2e} cm^-3")
print(f"same from counted states = {counted * 1e24:.2e} cm^-3")
print(f"electrons per cubic cell at that density = {density * a**3:.3f}")
print("tests ok")
```

It prints:

```
cell edge a = 10.12 angstrom
electron mass m = 0.20 m0
hbar^2/(2 m0) = 3.8100 eV angstrom^2
hbar^2/(2 m) = 19.050 eV angstrom^2
component pi/(2a) = 0.15522 1/angstrom
nearest mesh distance k0 = 0.26884 1/angstrom
parabolic offset, 2x2x2 fully shifted = 1.377 eV
same from real-space diagonalization = 1.377 eV
parabolic offset, N = 3: 0.612 eV
parabolic offset, N = 4: 0.344 eV
parabolic offset, N = 6: 0.153 eV
parabolic offset, N = 8: 0.086 eV
target error = 0.10 eV
smallest fully shifted N below target, cubic cell = 8
offset, 2x2x2 shifted on one axis = 0.459 eV
offset, symmetric primitive axes, 2x2x2 shifted = 1.836 eV
s-band hopping t = 0.7440 eV
s-band mass at Gamma = 0.2000 m0
s-band offset = 1.308 eV
s-band correction = -0.069 eV
rough gap used in k.p = 2.9 eV
k.p coupling P = 6.648 eV angstrom
free-electron term T0 = 0.2754 eV
k.p mass at Gamma = 0.2001 m0
k.p offset = 1.127 eV
k.p correction = -0.250 eV
k.p correction, relative = -18.2 %
rough hole mass = 2.0 m0
valence-edge drop = 0.138 eV
parabolic gap error = 1.515 eV
offset for mass 0.18 m0 = 1.530 eV
offset for mass 0.22 m0 = 1.252 eV
rough linear expansion = 7.0e-06 1/K
temperature rise = 300 K
offset change by expansion = -0.0058 eV
density with Fermi energy = offset: 6.56e+20 cm^-3
same from counted states = 6.55e+20 cm^-3
electrons per cubic cell at that density = 0.680
tests ok
```
